# Comment on dropping phonon energies from polar band-edge shifts

## The argument under review

The manuscript computes the zero-point shift of the conduction-band edge of GaAs in second order in the electron-phonon coupling. Each term has a squared matrix element above an energy denominator, which contains a difference of electron energies and one phonon energy. The authors drop the phonon energy throughout and defend this in three ways.

1. The phonon energy is 36 meV and the gap is 1.4 eV, so the neglected quantity is about 2.6 % of the energies that matter.
2. Electrons are fast and ions are slow, so the electrons see a frozen lattice.
3. A sum over a uniform grid of phonon wavevectors gives a shift of a few meV, a reasonable size, with no sign of trouble.

The first point holds for transitions across the gap. But the sum also contains transitions within the conduction band, where the difference of electron energies goes to zero with the phonon wavevector. In a polar crystal the coupling is strongest there. The question for the authors is therefore whether their sum has a limit when the grid is refined. I treat it first in the simplest model that contains the difficulty, and then return to the three defences.

## Model and coupling strength

Take an electron at a nondegenerate, isotropic, parabolic band minimum of mass $m$ in a cubic crystal of volume $V$. The band is otherwise empty, the temperature is zero, and there is one longitudinal optical (LO) branch of constant frequency $\omega$. With $\varepsilon_q=\hbar^2q^2/2m$, the Fröhlich Hamiltonian is

$$H=\frac{p^2}{2m}+\sum_{\mathbf q}\hbar\omega\,a^\dagger_{\mathbf q}a_{\mathbf q}+\sum_{\mathbf q}g_q\,(a_{\mathbf q}+a^\dagger_{-\mathbf q})\,e^{i\mathbf q\cdot\mathbf r},\qquad g_q^2=\frac{C}{Vq^2}.$$

Phases are chosen so that $g_q$ is real. The potential of a longitudinal polarization wave of given amplitude varies as $1/q$, hence the $1/q^2$ in its square.

The constant $C$ follows from two fixed like charges at distance $r$. Replace $e^{i\mathbf q\cdot\mathbf r}$ by $\rho_{\mathbf q}=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$. Each oscillator is then displaced, and completing the square lowers the energy by $g_q^2|\rho_{\mathbf q}|^2/\hbar\omega$. Since $|\rho_{\mathbf q}|^2=2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$, the part that depends on distance is

$$-\frac{2}{\hbar\omega}\int\!\frac{d^3q}{(2\pi)^3}\,\frac{C}{q^2}\,e^{i\mathbf q\cdot(\mathbf r_1-\mathbf r_2)}=-\frac{2C}{\hbar\omega}\,\frac{1}{4\pi r}.$$

This attraction must turn the repulsion screened by the electrons alone, with constant $\epsilon_\infty$, into the repulsion screened by electrons and relaxed ions, with constant $\epsilon_s$. It must therefore equal $-e^2\kappa/(4\pi\epsilon_0r)$ with $\kappa=1/\epsilon_\infty-1/\epsilon_s$, so that

$$C=\frac{e^2\kappa\,\hbar\omega}{2\epsilon_0}.$$

## The sum with the phonon energy kept

The unperturbed state has an electron at rest and no phonon. The coupling takes it to a state with one phonon and an electron of opposite momentum, which lies higher by $\varepsilon_q+\hbar\omega$. Second-order perturbation theory gives

$$\Delta E=-\sum_{\mathbf q}\frac{g_q^2}{\varepsilon_q+\hbar\omega}
=-\frac{V}{(2\pi)^3}\int_0^\infty4\pi q^2dq\,\frac{C}{Vq^2}\,\frac{1}{\varepsilon_q+\hbar\omega}
=-\frac{C}{2\pi^2}\int_0^\infty\frac{dq}{\varepsilon_q+\hbar\omega}.$$

The volume element has cancelled the $1/q^2$ of the coupling. Define $q_0=\sqrt{2m\omega/\hbar}$, at which $\varepsilon_q=\hbar\omega$, and put $q=q_0x$:

$$\Delta E=-\frac{Cq_0}{2\pi^2\hbar\omega}\int_0^\infty\frac{dx}{1+x^2}=-\frac{Cq_0}{4\pi\hbar\omega}=-\alpha\hbar\omega,\qquad \alpha=\frac{e^2\kappa q_0}{8\pi\epsilon_0\hbar\omega}.$$

The prefactor before the integral is $(2/\pi)\alpha\hbar\omega$, which is used repeatedly below.

For GaAs I take rough typical values: $m=0.067\,m_e$, $\epsilon_\infty=10.9$, $\epsilon_s=12.9$, $\hbar\omega=36$ meV. Then $\kappa=1/10.9-1/12.9=0.0142$ and $q_0=0.252$ nm$^{-1}$, a length $1/q_0$ of 4.0 nm. These give $\alpha=0.0716$ and

$$\Delta E=-0.0716\times36\ \text{meV}=-2.58\ \text{meV}.$$

At a nondegenerate valence maximum the same calculation applies to a hole, with the hole mass in $\alpha$. The hole's energy falls, so the band edge rises on the electron energy scale.

## The sum with the phonon energy dropped

Without $\hbar\omega$ the denominator is $\varepsilon_q=\hbar\omega\,(q/q_0)^2$. With a lower limit $q_{\min}$,

$$\Delta E_{\rm static}=-\frac{C}{2\pi^2}\,\frac{q_0^2}{\hbar\omega}\int_{q_{\min}}^\infty\frac{dq}{q^2}
=-\frac{2}{\pi}\,\alpha\hbar\omega\,\frac{q_0}{q_{\min}}.$$

There are now two factors $1/q^2$, one from the coupling and one from the denominator, and the volume element cancels one of them. The sum has no limit. For the GaAs numbers it is $-16.4$ meV at $q_{\min}=0.1\,q_0$ and $-164$ meV at $0.01\,q_0$.

This also answers the second defence. An electron state of wavevector $q$ responds at the rate $\varepsilon_q/\hbar$, which exceeds $\omega$ for $q>q_0$. For $q<q_0$ the lattice is the faster partner. That region is not a small correction: its share of the finite shift is $(2/\pi)\arctan1=1/2$.

The Debye-Waller term, which comes from the second-order change of the crystal potential, does not repair the sum. In the rigid-ion form it is a diagonal matrix element of the second derivative of the potential, multiplied by the mean square displacement of the mode. For an optical mode both factors stay finite as $q\to0$, and a bounded integrand cannot cancel a divergent one. The Fröhlich Hamiltonian is linear in the displacements and has no such term.

## Is the frozen lattice itself divergent?

The authors might reply that a real frozen lattice cannot give an infinite energy. For a single pair of modes $\pm\mathbf q$ this is right, and it shows what has failed.

Let both modes have coupling $g$. With quantized phonons the second-order shift is $-2g^2/(\varepsilon_q+\hbar\omega)$. To freeze the lattice, replace $a_{\mathbf q}+a^\dagger_{-\mathbf q}$ by a complex number $z$. In the oscillator ground state $z$ is Gaussian with $\langle|z|^2\rangle=1$, so $t=|z|^2$ has the weight $e^{-t}$. The electron then moves in the potential

$$U(\mathbf r)=g\,(z\,e^{i\mathbf q\cdot\mathbf r}+z^*e^{-i\mathbf q\cdot\mathbf r}).$$

Second order in $U$ gives $-2g^2|z|^2/\varepsilon_q$, with the mean $-2g^2/\varepsilon_q$. This is the authors' formula. But $U\ge-2g|z|$ everywhere and kinetic energy is not negative, so the true lowest energy in the frozen potential obeys

$$\langle E\rangle\ge-2g\,\langle|z|\rangle=-2g\int_0^\infty\sqrt t\,e^{-t}dt=-\sqrt\pi\,g.$$

Once $\varepsilon_q<2g/\sqrt\pi$, the second-order static value lies below this bound and cannot be the mean energy in the frozen potential.

Take $g=0.01$ and $\varepsilon_q=0.001$ in units of $\hbar\omega$. Diagonalizing the electron with the two quantized modes gives $-1.998\times10^{-4}$, in agreement with $-2g^2/(\varepsilon_q+\hbar\omega)$. The static second-order formula gives $-0.200$, a thousand times more. Diagonalizing the frozen problem and averaging over $z$ gives $-0.0149$, above the bound of $-0.0177$.

Two errors are thus to be kept apart. Perturbation theory in a static potential breaks down when $g$ is not small compared with $\varepsilon_q$, and this makes the static value for the pair diverge as $\varepsilon_q\to0$. The frozen lattice is itself the wrong physical picture for such a mode: even its correctly computed energy is about 75 times too large here. For the lowest modes of a periodic cell of side $L$, $q=2\pi/L$ gives $g\propto L^{-1/2}$ and $\varepsilon_q\propto L^{-2}$. The ratio $g/\varepsilon_q$ grows as $L^{3/2}$, so enlarging the cell makes the static expansion worse. The bound concerns one pair of modes; I draw no conclusion from it about the energy in all frozen modes together.

## Why the authors' numbers look reasonable

**Broadening.** Suppose the static denominator is given a small imaginary part, $1/(-\varepsilon_q+i\delta)$. Its real part is $-\varepsilon_q/(\varepsilon_q^2+\delta^2)$, which vanishes at $q=0$ and so removes the divergence. With $q=q_\delta x$ and $q_\delta=q_0\sqrt{\delta/\hbar\omega}$,

$$\Delta E_\delta=-\frac{C}{2\pi^2}\,\frac{q_\delta}{\delta}\int_0^\infty\frac{x^2\,dx}{1+x^4}.$$

The substitution $x\to1/x$ turns the integral $I$ into $\int_0^\infty dx/(1+x^4)$. Taking half the sum of the two forms, and then $u=x-1/x$,

$$I=\frac12\int_0^\infty\frac{1+x^{-2}}{x^2+x^{-2}}\,dx=\frac12\int_{-\infty}^{\infty}\frac{du}{u^2+2}=\frac{\pi}{2\sqrt2}.$$

Since $q_\delta/\delta=(q_0/\hbar\omega)\sqrt{\hbar\omega/\delta}$, the result is

$$\Delta E_\delta=-\alpha\hbar\omega\sqrt{\frac{\hbar\omega}{2\delta}}.$$

The shift is set by a numerical parameter. For GaAs it is $-1.09$ meV at $\delta=100$ meV, $-3.46$ meV at 10 meV and $-10.9$ meV at 1 meV. At $\delta=\hbar\omega/2=18$ meV it coincides with the correct $-2.58$ meV, which says nothing in favour of the formula.

**Finite grid.** Let the wavevectors be $\mathbf q=2\pi\mathbf n/L$ with integer $\mathbf n$, as in a cubic cell of side $L$, and omit $\mathbf n=0$. From the result for $\Delta E$, $C=4\pi\hbar\omega\,(\alpha\hbar\omega)/q_0$. The static sum is

$$-\frac{C}{L^3}\,\frac{q_0^2}{\hbar\omega}\Big(\frac{L}{2\pi}\Big)^4\sum_{\mathbf n\ne0}\frac1{n^4}
=-\alpha\hbar\omega\,\frac{q_0L\,S_4}{4\pi^3},\qquad S_4=\sum_{\mathbf n\ne0}\frac1{n^4}=16.53.$$

It grows in proportion to $L$. For the sum with $\hbar\omega$ kept, partial fractions give

$$\Delta E_L=-\alpha\hbar\omega\,\frac{4\pi}{q_0L^3}\sum_{\mathbf n\ne0}\Big[\frac1{q^2}-\frac1{q^2+q_0^2}\Big].$$

To evaluate it, multiply both terms by $e^{-an^2}$ and let $a\to0$ at the end. For the first, let $S(a)=\sum_{\mathbf n\neq0}e^{-an^2}/n^2$. Poisson summation gives $S'(a)=-(\pi/a)^{3/2}+1$ up to terms of order $e^{-\pi^2/a}$, and integration yields

$$S(a)=2\pi\sqrt{\pi/a}+a-K,\qquad K=8.914,$$

where the constant is found by summing $S(a)$ at one small $a$. For the second term, add and subtract $\mathbf n=0$. The complete sum has a smooth summand and equals its integral up to terms of order $e^{-q_0L}$. With $b=q_0L/2\pi$ and $a\to0$,

$$\int\!d^3n\,\frac{e^{-an^2}}{n^2+b^2}\to2\pi\sqrt{\pi/a}-\int\!d^3n\,\frac{b^2}{n^2(n^2+b^2)}=2\pi\sqrt{\pi/a}-2\pi^2b.$$

The parts that diverge as $a\to0$ cancel in the difference. The bracketed sum becomes $(L/2\pi)^2(2\pi^2b-K)+1/q_0^2$, and therefore

$$\Delta E_L\simeq-\alpha\hbar\omega\Big[1-\frac{K}{\pi q_0L}+\frac{4\pi}{(q_0L)^3}\Big].$$

This form holds when $e^{-q_0L}$ is negligible; at $L=10$ nm, where $q_0L=2.5$, it is not usable. The GaAs values below are therefore taken from the sums themselves, with the wavevectors extended to infinity:

| $L$ (nm) | $\hbar\omega$ kept (meV) | $\hbar\omega$ dropped (meV) |
|---|---|---|
| 10 | −0.80 | −0.86 |
| 20 | −1.35 | −1.73 |
| 40 | −1.88 | −3.46 |
| 80 | −2.22 | −6.91 |
| 160 | −2.40 | −13.83 |

At 10 nm the two columns differ by 8 % of the first, and both are about a third of the converged shift. The grid does not yet resolve $q<q_0$, where the two formulas part. The static sum passes through the correct value at $L=29.8$ nm, about 53 lattice constants along each side. A moderate result from one grid is thus no evidence; doubling $L$ separates the cases once $L$ exceeds $2\pi/q_0=25$ nm, because the static sum keeps doubling while the correct one levels off. On much smaller grids both grow nearly in proportion to $L$; from 10 to 20 nm the correct sum grows by a factor of 1.7. This test assumes no broadening. With a fixed $\delta$ the static sum levels off too, once $2\pi/L$ is below $q_\delta$, and only a reduction of $\delta$ then exposes it. The correct sum is itself slow: at 160 nm it is still 7 % short of its limit, because omitting $q=0$, and sampling the steep $1/q^2$ around it at single points, costs a term in $1/L$. The $K$ term supplies the whole of that correction for a cubic grid, whereas the integral over the omitted cell alone supplies about 86 % of it. Other grid shapes need their own constant.

## Where the approximation is sound

The first defence can be kept for interband terms. A valence state at small $q$ overlaps the conduction-edge state with an amplitude proportional to $q$, by first-order $\mathbf k\cdot\mathbf p$ mixing. The squared overlap removes the $1/q^2$ of the coupling, and the denominator contains the gap.

The sign of this term is positive. Without the added electron, a valence electron can make a virtual transition into the edge state with emission of a phonon, which lowers the energy of the crystal. The added electron occupies that state and blocks the process.

A two-band model makes this quantitative. Its matrix has diagonal elements $0$ and $-E_g$ and off-diagonal element $Pq$, with $P^2=E_g\hbar^2/2m$ to reproduce the edge mass. I integrate to $Q=10.95$ nm$^{-1}$, the radius of a sphere with the volume of the Brillouin zone. In this model the interband part is $+0.19$ meV, and dropping $\hbar\omega$ changes it by 0.9 % of itself. The model's valence band falls too steeply; within the model a flatter one makes both numbers somewhat larger, so the value gives only an order of magnitude. For transitions from the valence bands the relative change cannot exceed $\hbar\omega/E_g=2.6$ %, because none of their denominators is smaller than the gap. The model omits transitions to higher conduction bands, which are negative and of similar size. Their denominators also stay finite, but the gap does not bound them: near X the second conduction band of GaAs lies less than 1 eV above the edge. The static intraband part still grows tenfold, from $-164$ to $-1640$ meV, when $q_{\min}$ falls from $0.01\,q_0$ to $0.001\,q_0$. Band mixing does not rescue it.

The second sound case is nonpolar optical coupling with $g_q^2$ independent of $q$. The volume element now survives, and the static integrand $q^2/q^2$ is constant. Keeping $\hbar\omega$ changes the integral from $Q$ to

$$\int_0^Q\frac{q^2\,dq}{q^2+q_0^2}=Q-q_0\arctan\frac{Q}{q_0}.$$

The fraction lost is $(q_0/Q)\arctan(Q/q_0)$, or 3.6 % of the static value for the same mass, phonon energy and $Q$. The static approximation is thus useful for this coupling and fails for the polar one, with the same mass and the same phonon energy. This case is a control, not a property of the GaAs edge: for its s-like $\Gamma$ state the optical deformation potential vanishes at $q=0$ by symmetry.

## What the finite number means for GaAs

The parameters are ordinary ones for the $\Gamma$ valley, and the weak coupling supports second order. The mean number of phonons around the electron is

$$\sum_{\mathbf q}\frac{g_q^2}{(\varepsilon_q+\hbar\omega)^2}=\frac{2\alpha}{\pi}\int_0^\infty\frac{dx}{(1+x^2)^2}=\frac{\alpha}{2}=0.036.$$

Ending the parabolic integral at $Q$ changes the shift from $-2.58$ to $-2.54$ meV; the two-band model, with both its parts, gives $-2.51$ meV. This agreement does not test the part near the zone edge: at $Q$ the parabola lies 68 eV above the band edge and the two-band model about 9 eV, while the real lowest conduction band stays within a few eV. If the coupling $C/q^2$ is continued to the zone edge, such a flatter band adds a further negative shift whose size depends on the overlap of the Bloch functions: a few tenths of a meV when the overlap is kept, and more than 1 meV when it is set to one. The value of about $-2.5$ meV is therefore the continuum polar part for the conduction edge, from wavevectors well inside the zone. Short-range, piezoelectric and Debye-Waller contributions are not included, so it must not be compared with a measured zero-point shift of the gap.

The conducting channel of a working GaAs transistor departs further from the model. At temperature $T$, with phonon occupation $n$, emission acquires the factor $n+1$, and absorption adds

$$\sum_{\mathbf q}\frac{n\,g_q^2}{\hbar\omega-\varepsilon_q+i0^+}=\frac{2}{\pi}\,n\alpha\hbar\omega\int_0^\infty\frac{dx}{1-x^2+i0^+}=-i\,n\alpha\hbar\omega.$$

The principal value vanishes: the antiderivative $\frac12\ln|(1+x)/(1-x)|$ is zero at both ends, and its values on the two sides of $x=1$ cancel. The delta function contributes $-i\pi/2$. At 300 K, $n=0.33$, so the shift becomes $-(n+1)\alpha\hbar\omega=-3.4$ meV with a half-width of 0.85 meV.

Confinement also matters when the layer is not thick compared with $1/q_0=4.0$ nm. For an ideally thin layer with bulk phonons at zero temperature, integrating the coupling over the perpendicular wavevector gives $\int(dq_z/2\pi)\,C/(q^2+q_z^2)=C/2q$, and

$$\Delta E_{\rm layer}=-\int_0^\infty\frac{q\,dq}{2\pi}\,\frac{C}{2q}\,\frac{1}{\varepsilon_q+\hbar\omega}=-\frac{Cq_0}{8\hbar\omega}=-\frac{\pi}{2}\,\alpha\hbar\omega=-4.0\ \text{meV}.$$

Dropping $\hbar\omega$ here again leaves $\int dq/q^2$, so a thin channel offers no escape.

The assumption most clearly broken in a doped channel is the empty band. At $10^{18}$ cm$^{-3}$ the plasmon energy is 43.5 meV, above the LO energy; the two are equal near $7\times10^{17}$ cm$^{-3}$. Carriers then screen the polar field on the time scale of the phonon, and neither formula above applies. The band is not empty at lower doping either: at 300 K the states at its edge are about 20 % occupied at $10^{17}$ cm$^{-3}$ and nearly half occupied at $3\times10^{17}$ cm$^{-3}$. I have not computed the shift with carriers present.

## Requested changes

The authors should restore $\hbar\omega$ in the intraband denominators, with the sign appropriate to emission or absorption, and may leave it out of the interband ones, at a cost of at most 2.6 % for the valence terms and of up to several per cent for individual terms with the second conduction band. They should report the shift for at least two grids differing by a factor of two in $L$, both with $L$ above 25 nm, with the broadening held fixed and then reduced, and add the $1/L$ correction for the omitted point $q=0$, with the constant that belongs to their grid. The present static value should be withdrawn, since it measures the grid and the broadening. The numerical output below gives the main figures used in this comment.

## Numbers as computed

```
GaAs, rough inputs: mass 0.067 m_e, eps_inf 10.9, eps_static 12.9
LO energy 36.0 meV, gap 1.40 eV, lattice constant 0.565 nm
kappa = 0.01422, q0 = 0.2516 1/nm, 1/q0 = 3.974 nm
alpha = 0.0716, finite shift -alpha*hbar*omega = -2.577 meV
Share of finite shift from q < q0: 0.500
Static formula with lower cutoff q_min:
  q_min/q0 = 1.00: static -1.64 meV
  q_min/q0 = 0.10: static -16.40 meV
  q_min/q0 = 0.01: static -164.04 meV
One mode pair, g = 0.010, eps_q = 0.001 (units of hbar*omega):
  quantized phonons, diagonalized: -1.9980e-04
  static second order: -2.0000e-01
  frozen potential to all orders, mean: -1.4928e-02
  lower bound -sqrt(pi)*g: -1.7725e-02
Static formula with broadening delta:
  delta = 100.0 meV: static -1.093 meV
  delta = 18.0 meV: static -2.577 meV
  delta = 10.0 meV: static -3.457 meV
  delta = 1.0 meV: static -10.932 meV
Lattice constants: S4 = 16.5323, K = 8.9136, K/pi = 2.8373
q grid of cubic cell, q = 0 omitted (L; dynamic; static):
  10 nm; -0.802 meV; -0.864 meV
  20 nm; -1.354 meV; -1.728 meV
  40 nm; -1.882 meV; -3.457 meV
  80 nm; -2.217 meV; -6.914 meV
  160 nm; -2.396 meV; -13.827 meV
Static sum accidentally equals -alpha*hbar*omega at L = 29.8 nm
  that is 53 lattice constants per side
Zone radius Q = 10.95 1/nm; shift cut at Q = -2.539 meV
Nonpolar coupling: part of static shift lost with hbar*omega: 3.56 %
Two-band model: intraband -2.701 meV, interband +0.191 meV, sum -2.510 meV
  static intraband, q_min/q0 = 0.01 and 0.001: -164.2 and -1640.5 meV
  interband error from dropping hbar*omega: 0.94 %
Mean phonon number alpha/2 = 0.0358
At 300 K: n = 0.331, shift -3.43 meV, half-width 0.85 meV
Ideally thin layer: shift -4.047 meV
Plasmon energy at 1e+18 cm^-3: 43.5 meV
Density where plasmon energy equals LO energy: 6.86e+17 cm^-3
```
